# Piezoresistive signal of a doped layer in a bent cantilever, part 2

A cantilever of length $L$, width $w$, thickness $t$ and Young's modulus $E$ is clamped at $x=0$ and carries a downward force $F$ at its free end, $x=L$. The depth $z$ is measured downward from the upper surface, and tensile stress is positive. A resistor of length $\ell$, width $b$ and resistance $R$ starts at the clamp and reaches from the upper surface to the depth $d$, insulated from the rest of the beam. The problem is to find how much signal $\delta R/R$ it loses because the deeper material is stressed less.

From (a), the strain is $\varepsilon=(z_n-z)/r$, with radius of curvature $r$ and neutral plane at $z_n=t/2$. The longitudinal stress is $\sigma=\sigma_s(x)(1-2z/t)$, where $\sigma_s=Et/(2r)$ and

$$
\sigma_s(x)=\frac{6F(L-x)}{wt^2}.
$$

This linear law fails near the clamp, over a distance of the order of $t$.

The local resistivity $\rho$ changes by the fraction $\pi_l\sigma$, with $a=\pi_l\sigma_s(0)$. From (c), for total current $I$ and unperturbed current density $\mathbf J$,

$$
\delta R=\frac1{I^2}\int\mathbf J\cdot\delta\rho\,\mathbf J\,dV .
$$

From (d), for uniform doping,

$$
\boxed{\;\frac{\delta R}{R}=S_0\left(1-\frac dt\right)\;}
$$

$$
S_0=a\left(1-\frac{\ell}{2L}\right),
$$

where $S_0$ is the signal of a vanishingly thin surface resistor. A numerical conduction solution for $\ell/L=0.4$, with 40 cells along $x$ and 12 in depth and the currents between cells balanced, agreed with the fraction $1-d/t$.

From (e), for a short piece with $a$ taken at its position and resistivity linear in stress,

$$
\frac{\delta R}{R}=a\left(1-\frac dt\right)-\frac{a^2d^2}{3t^2}+\dots
$$

With $u=1-2z/t$, a quadratic term $c(au)^2$ in the local resistivity would add $c\,a^2\langle u^2\rangle$, averaged over $0<z<d$. For $d/t=0.3$ this is $0.52\,c\,a^2$.

**(f) The doping now varies with depth, while $\pi_l$ stays constant. What replaces $1-d/t$?**

*Solution.* Let $s(z)$ be the unstressed conductivity. The unperturbed field $\mathcal E$ is uniform, so $J=s\mathcal E$. With $\rho=1/s$, the power density is $\rho J^2=s\mathcal E^2$. The general formula then weights each depth by its conductivity:

$$
\frac{\delta R}{R}=S_0\,\frac{\int s(z)(1-2z/t)\,dz}{\int s(z)\,dz}
=S_0\left(1-\frac{2\langle z\rangle}{t}\right),
$$

where $\langle z\rangle$ is the conductivity-weighted mean depth. Uniform doping has $\langle z\rangle=d/2$, which restores $1-d/t$. A uniform layer between depths $z_1$ and $z_2$ has $\langle z\rangle=(z_1+z_2)/2$ and the factor $1-(z_1+z_2)/t$.

**(g) Evaluate the signal for $t=1.0$ µm, $d=0.3$ µm, $L=100$ µm, $w=20$ µm, $\ell=40$ µm, $E=170$ GPa, $\pi_l=0.60$ GPa$^{-1}$ and a tip deflection of 1.0 µm. The resistor is one arm of a bridge supplied with 1.0 V, whose other three arms are fixed and equal to its resistance at rest.**

*Solution.* These are round values in the regime of boron-doped silicon cantilevers, and all are rough. The force follows from the deflection $y$. For small slopes the curvature is $y''=1/r=2\sigma_s/(Et)=12F(L-x)/(Ewt^3)$. At the clamp $y=y'=0$. Two integrations give $y=12F(Lx^2/2-x^3/6)/(Ewt^3)$, and at the tip $y(L)=4FL^3/(Ewt^3)$. The spring constant is therefore

$$
k=\frac{Ewt^3}{4L^3}
=\frac{(170\times10^9)(20\times10^{-6})(10^{-6})^3}{4(10^{-4})^3}\ \text{N/m}=0.850\ \text{N/m}.
$$

A deflection of 1.0 µm needs $F=0.850$ µN. The surface stress at the clamp is

$$
\sigma_s(0)=\frac{6(0.850\times10^{-6})(10^{-4})}{(20\times10^{-6})(10^{-6})^2}\ \text{Pa}=25.5\ \text{MPa},
$$

and $a=0.60\times0.0255=0.0153$, or 1.53%. The length average contributes the factor $1-40/200=0.80$, so a thin surface resistor would give $S_0=1.224\%$. The layer retains $1-0.3=0.70$ of this:

$$
\frac{\delta R}{R}=0.70\times1.224\%=0.857\%.
$$

For a fractional change $\delta=\delta R/R$, the bridge output is the difference between two voltage dividers,

$$
V_{\rm out}=V\left(\frac{1+\delta}{2+\delta}-\frac12\right)=\frac{V\delta}{2(2+\delta)}\approx\frac{V\delta}{4}.
$$

The linear form gives 2.14 mV and the full form 2.13 mV.

The second-order term of (e) at the clamp is $-(0.0153)^2(0.3)^2/3=-7.0\times10^{-6}$, or $-7.0$ ppm of $R$. The numerical conduction solution described in (d), run at $a=0.0153$, gives $\delta R/R=0.8563\%$, against 0.8568% from the linear formula. The difference is about $-5$ ppm. It is smaller in size than 7 ppm because the stress, and with it the variance, decreases along the resistor. These figures rest on a resistivity that is exactly linear in stress and do not estimate the nonlinearity of a real resistor. If the conductivity were the linear quantity, the second-order term at the clamp would be $+115$ ppm.

**(h) How far do junction depletion, an oxide coating, a graded doping profile and the ends of the resistor move the retained fraction from 0.70?**

*Solution.* *Depletion.* Let the layer have $N_A=10^{18}$ cm$^{-3}$ acceptors and the silicon below it $N_D=10^{16}$ cm$^{-3}$ donors. The reverse-biased junction that insulates the layer also removes holes from its lower edge. In an abrupt junction, the depleted widths $x_p$ and $x_n$ hold equal and opposite charges, $N_Ax_p=N_Dx_n$. The field falls linearly to zero on each side, so the total potential drop is

$$
V_j=\frac{q}{2\epsilon}\left(N_Ax_p^2+N_Dx_n^2\right).
$$

Here $q$ is the elementary charge and $\epsilon$ the permittivity, taken as 11.7 times that of vacuum. Inserting $x_p=N_Dx_n/N_A$ gives

$$
x_n=\sqrt{\frac{2\epsilon V_j}{qN_D(1+N_D/N_A)}} .
$$

The drop $V_j$ is the reverse bias, taken as 1 V along the whole resistor, plus the built-in potential $(k_BT/q)\ln(N_AN_D/n_i^2)$. With $T=300$ K and a rough intrinsic density $n_i=10^{10}$ cm$^{-3}$, the result is $x_n=484$ nm and $x_p=4.84$ nm. The conducting depth shrinks to about 295 nm, and the fraction rises to 0.705. The 700 nm of silicon below the layer is not depleted through.

The largest field, $qN_Dx_n/\epsilon$, is 0.075 MV/cm. Avalanche breakdown in silicon at such doping needs a few tenths of 1 MV/cm, as a rough figure, and interband tunnelling needs more.

*Oxide.* Let a film of thickness $h=50$ nm and modulus $E_o=70$ GPa adhere to the upper surface. The strain is still proportional to $z_n-z$, but the film occupies $-h<z<0$ and takes part in the balance of forces:

$$
E\left(z_nt-\frac{t^2}{2}\right)+E_o\left(z_nh+\frac{h^2}{2}\right)=0,
\qquad
z_n=\frac{Et^2-E_oh^2}{2(Et+E_oh)} .
$$

The neutral plane moves up from 500 nm to 489.4 nm. The stress in the silicon is proportional to $1-z/z_n$, whose average over the layer is $1-d/(2z_n)=1-300/978.8=0.6935$. This is relative to a thin resistor at the silicon surface of the same coated beam. Relative to the uncoated beam, the signal of the layer falls by the factor $(489.4-150)/(500-150)$, or by 3%, at fixed deflection, and by about 9% at fixed force, because the film also stiffens the beam. The estimate treats film and silicon as contracting equally in width. A Poisson ratio of about 0.17 for the oxide produces a small transverse stress in the silicon and moves the fraction to about 0.694.

*Graded profile.* Let the acceptor density fall as a Gaussian from $N_A$ at the surface to $N_D$ at $z=d$, so that the junction stays at 300 nm. With the depletion at the junction left out and all acceptors taken as ionised, the hole density equals the net doping,

$$
p(z)=N_A\left(\frac{N_D}{N_A}\right)^{z^2/d^2}-N_D .
$$

With constant mobility, $s(z)$ is proportional to $p(z)$. Numerical integration gives $\langle z\rangle=76.5$ nm instead of 150 nm, and from (f) the fraction is $1-2(76.5)/1000=0.847$. At 300 K roughly a quarter to a third of the boron at $10^{18}$ cm$^{-3}$ is not ionised, which lowers this value by about 0.01. Depletion reaches much further into a graded layer than into an abrupt one, about 100 nm at 1 V, but it removes few holes and raises the fraction only by about 0.01. The junction depth alone therefore does not determine the retained signal.

*Ends of the resistor.* Near the clamp the stress is not linear in depth over a distance of order $t$. This zone is $t/\ell=2.5\%$ of the resistor length. The percentage measures the affected length and is not an error of the fraction. In the same way, contacts placed on the upper surface rather than on the end faces disturb the current over a length of order $d$ if their contact resistivity is small. For the doping of the example, a contact resistivity of $10^{-5}$ Ω cm$^2$ stretches this length to about $3d$.

**(i) Which effects change the size of the signal, and by how much?**

*Solution.* Each percentage below is relative to the piezoresistive signal of the model.

*Change of shape.* A strain $\varepsilon$ lengthens the resistor and reduces its width and depth by the fractions $\nu_y\varepsilon$ and $\nu_z\varepsilon$. Since $R=\rho\ell/(bd)$, the resistance gains the fraction

$$
\frac{1+\varepsilon}{(1-\nu_y\varepsilon)(1-\nu_z\varepsilon)}-1\approx(1+\nu_y+\nu_z)\varepsilon .
$$

The piezoresistive change is $\pi_lE\varepsilon=102\,\varepsilon$. With the rough Poisson ratios $\nu_y=0.06$ and $\nu_z=0.36$, the addition is $1.42/102$, or $+1.4\%$. It is proportional to the local strain, which follows the same linear depth law, so the fraction $1-d/t$ is not affected.

*Transverse stress.* The clamp prevents the beam from contracting in width. Full suppression requires the transverse stress $\sigma_y=\nu_y\sigma$. For boron-doped silicon along [110], the transverse coefficient is roughly $-\pi_l$. At the clamp the local signal then changes by $-0.06$, or $-6\%$, at a given longitudinal stress. The constraint fades away from the clamp over a distance of order $w$, so the change for the whole resistor is smaller. Where $\sigma_y$ is proportional to $\sigma$, it too leaves the depth fraction alone.

*Temperature.* In boron-doped silicon the stress shifts the energy of each hole state by an amount that depends on the direction of its wave vector. The holes are redistributed over directions within each band, and the conduction becomes anisotropic. The total populations of the bands do not change to first order in stress: cubic symmetry forbids this for a distortion at constant volume, and a change of volume shifts the valence bands alike. At low density the response depends mainly on the ratio of the shifts to $k_BT$, so $\pi_l$ varies roughly as $1/T$. Warming from 300 K to 310 K changes the signal by $300/310-1=-3.2\%$.

*Degeneracy.* The statistics of the holes give one part of the influence of the hole density. Let $\eta$ be the distance of the Fermi level from the band edge, in units of $k_BT$ and positive inside the band. A shift of the band changes its population in proportion to $d\ln p/d\eta$. This is 1 for Boltzmann statistics and smaller for Fermi statistics. For one parabolic band with the free-electron mass, a rough stand-in for the real bands, the Fermi integrals at $p=10^{18}$ cm$^{-3}$ and 300 K were evaluated numerically. They lower $d\ln p/d\eta$ by 1.4%. This counts the statistics alone and is not an estimate of the full dependence on doping. Measured coefficients fall faster, by ten percent or more at this density from a low-density value near 0.72 GPa$^{-1}$. The chosen 0.60 GPa$^{-1}$ is already such a reduced value, so no further correction is due in the example.

*Self-heating.* With a rough hole mobility $\mu=150$ cm$^2$/Vs and a resistor width $b=5$ µm, the resistance is $R=\ell/(qN_A\mu bd)=11.1$ kΩ. Half the supply voltage lies across it, so the power is $P=(0.5\ \text{V})^2/R=22.5$ µW. Let this heat be released evenly along $\ell$ and flow to the clamp through the full section $wt$. The heat flow at $x$ is the part released beyond $x$, namely $P(1-x/\ell)$. With thermal conductivity $\kappa=100$ W/(m K), again rough, the far end of the resistor is warmer than the clamp by

$$
\Delta T=\int_0^\ell\frac{P(1-x/\ell)}{\kappa wt}\,dx=\frac{P\ell}{2\kappa wt}=0.23\ \text{K}.
$$

Heating in a return lead and losses to the air are left out. Through the $1/T$ law the effect on the signal is below 0.1%. The resistance at rest also drifts with temperature, which matters if the other bridge arms do not warm equally.

**(j) How do the model and its result compare with a real boron-doped silicon cantilever?**

*Solution.* Thicknesses near 1 µm, lengths near 100 µm and resistors a few tenths of a micrometre deep are within the usual range of such devices. The straight resistor is a simplification, because its far contact needs a return lead. Two parallel legs joined at their far ends would have both contacts at the clamp. In an implanted or diffused layer, which is graded, the assumption most strongly broken is uniform doping. For the profile of (h) this moves the fraction from 0.70 to about 0.85, with the junction depth and surface doping held fixed. That estimate neglects the variation of mobility and of $\pi_l$ with doping. Mobility is higher where the doping is lower, which gives the deeper material more weight and lowers the fraction slightly, by about 0.02 for a typical mobility law. A coefficient that varies with depth must be averaged together with the stress, and the fraction then depends on which value of $\pi_l$ defines the surface signal. Referred to the value at the surface doping, a typical empirical law for $\pi_l$ raises the fraction by about 0.02.

**(k) Should the layer be made as thin as possible?**

*Solution.* For the largest $\delta R/R$ at fixed $\pi_l$, yes. The resistance, however, grows as $1/d$ at fixed doping, length and width, and the thermal noise voltage grows as $\sqrt R$, hence as $d^{-1/2}$. Suppose that all four bridge arms have this resistance, that the supply voltage, temperature and bandwidth are fixed, and that thermal noise dominates. The ratio of signal to noise is then proportional to

$$
g(d)=\sqrt d\left(1-\frac dt\right),\qquad
\frac{dg}{dd}=\frac{1}{2\sqrt d}-\frac{3\sqrt d}{2t}.
$$

The derivative vanishes at $d=t/3$. It is positive for smaller $d$ and negative for larger $d$, so this is the maximum, and the retained fraction there is $2/3$. The depth of 0.3 µm in the example lies close to it. This holds for uniform doping. For the graded profile of (h), stretched with the junction depth $d$, the conductance is proportional to $d$ and $\langle z\rangle=0.255\,d$, so the optimum lies at $\langle z\rangle=t/6$, a junction depth of about $0.65\,t$ if the mobility is constant. A typical mobility law moves this to about $0.57\,t$, and with depletion, incomplete ionisation and the doping dependence of $\pi_l$ added it lies between about $0.55\,t$ and $0.6\,t$. At $d=0.65\,t$ and $t=1$ µm, the silicon below the junction would be depleted through at 1 V. Flicker noise whose power is inversely proportional to the number of carriers (Hooge's rule) has a voltage proportional to $V d^{-1/2}$. It gives the same optimum $t/3$, whatever the supply voltage. The optimum moves toward thinner layers if a noise independent of $d$, such as the voltage noise of the amplifier, dominates. It also does so if thermal noise dominates and the power is held fixed instead of the voltage, because at fixed voltage the dissipated power grows in proportion to $d$. The current noise of an amplifier acts the other way. It produces a voltage proportional to $R$, hence to $1/d$, and if it dominates the optimum is $t/2$.

The numerical results for the example are calculated from rough input values, not measured.
